ISOLATED CHROMIUM EDGE IN PROJECTION LITHOGRAPHY: SOLUTION KEY

PROBLEM

A large chromium pad with a straight edge is imaged by a projection lens. Find the relative aerial-image intensity I(x) across the edge

(a) for coherent illumination, with the intensity and the log slope at the geometrical edge;
(b) for the same case, with the position and height of the overshoot and the intensity on the dark side;
(c) for incoherent illumination, with an explicit formula for the profile;
(d) for the same case, with the intensity and the log slope at the geometrical edge and a proof that there is no overshoot;
(e) and relate the log slope to the shift of an intensity contour when the dose changes.

Evaluate the results for wavelength 365 nm and numerical aperture 0.5.

PREMISES AND CONVENTIONS

P1. The light is monochromatic with vacuum wavelength λ and is described by one scalar field. Mask coordinates are divided by the reduction ratio and oriented like the image, so that x and y denote the same point on mask and wafer.

P2. The mask is thin. Chromium is taken as opaque and fills x < 0. The region x > 0 is clear. The amplitude transmission is therefore t = 0 for x < 0 and t = 1 for x > 0, independent of y. The pad is large in the sense that its other edges are moved to infinity.

P3. The lens is in focus, free of aberrations and shift-invariant. With spatial frequencies f along x and g along y, it transmits every component inside the circle f² + g² < fc² with factor 1 and blocks all others. The cutoff is fc = NA/λ, where NA is the numerical aperture on the wafer side.

P4. A component of frequency (f, g) varies as exp[2πi(fx + gy)].

P5. Coherent illumination means one plane wave of unit amplitude along the optical axis. Incoherent illumination means that the fields at different mask points are uncorrelated.

P6. Intensity is the squared modulus of the field, averaged where the field fluctuates, and divided by its value for a completely clear mask.

P7. The log slope is d(ln I)/dx, taken at x = 0 unless another point is named. Positive x points into the clear region.

The sine integral is Si(z) = ∫ from 0 to z of (sin u)/u du. It is odd in z, and the Dirichlet integral gives Si(z) → π/2 as z → ∞. The scaled position is

ξ = 2π fc x = 2π NA x/λ.

PART (a): COHERENT PROFILE

Step 1. Replace the clear half-plane by a clear stripe 0 < x < W, and let W grow at the end. This keeps every integral finite. The stripe does not depend on y, so its spectrum contains g = 0 alone, and the lens passes the components with |f| < fc. The spectrum of the stripe is

T(f) = ∫ from 0 to W of exp(−2πi f x′) dx′.

The field at the wafer is

E_W(x) = ∫ from −fc to fc of T(f) exp(2πi f x) df.

Step 2. Insert T(f) and exchange the two integrations. This is allowed because the integrand is bounded and both ranges are finite:

E_W(x) = ∫ from 0 to W of ℓ(x − x′) dx′,

ℓ(u) = ∫ from −fc to fc of exp(2πi f u) df = sin(2π fc u)/(πu).   (1)

The odd, imaginary part of the exponential integrates to zero over the symmetric range. The cosine part gives the right-hand side.

Step 3. Substitute u = x − x′. The limits become x − W and x. Splitting the integral at u = 0 and using the evenness of ℓ gives

E_W(x) = (1/π) [ Si(2π fc x) + Si(2π fc (W − x)) ].   (2)

Step 4. Let W → ∞ at fixed x. The second term in the bracket tends to π/2. Hence

E(x) = 1/2 + Si(ξ)/π.   (3)

For x → ∞ this field tends to 1, which is also the field of a completely clear mask, since the lens passes the axial wave with factor 1. The normalisation of P6 is thus already satisfied, and

I_coh(x) = [ 1/2 + Si(2π NA x/λ)/π ]².   (4)

Step 5. At the geometrical edge Si(0) = 0, so E(0) = 1/2 and

I_coh(0) = 1/4.

The field, not the intensity, has half its clear-area value there.

Step 6. Differentiating (3) returns the function in (1): dE/dx = ℓ(x). Since (sin u)/u → 1 as u → 0, ℓ(0) = 2fc. As E is real and positive at the edge, ln I = 2 ln E nearby, and

d(ln I_coh)/dx at 0 = 2 E′(0)/E(0) = 2 · 2fc/(1/2) = 8 NA/λ.   (5)

The ordinary slope follows on multiplication by I_coh(0): it is 2 NA/λ.

PART (b): OVERSHOOT AND DARK SIDE

Step 7. Differentiate (4) with respect to ξ:

dI_coh/dξ = 2 E (sin ξ)/(πξ).   (6)

For ξ > 0, Si(ξ) is positive, as Step 8 shows, so E > 1/2. The sign of (6) is then the sign of sin ξ. The intensity rises from ξ = 0 to ξ = π, falls from π to 2π, and continues to alternate. The first maximum is at ξ = π, that is, at

x = λ/(2 NA).   (7)

Step 8. To show that this maximum is the highest, define the positive areas

A_n = ∫ from (n − 1)π to nπ of |sin u|/u du,   n = 1, 2, 3, …

The numerator repeats from one interval to the next while the denominator grows, so A_1 > A_2 > A_3 > …, and A_n → 0. Since sin u alternates in sign,

Si(nπ) = A_1 − A_2 + A_3 − … ± A_n.

This is an alternating sum with decreasing terms. Its partial sums are positive, the first is the largest, and the limit π/2 lies between any two successive ones. Between multiples of π, Si is monotonic. Therefore, for all u > 0,

0 < Si(u) ≤ Si(π),   and   Si(π) > π/2.   (8)

Step 9. From (4) and (8), the greatest intensity on the clear side is

I_max = [ 1/2 + Si(π)/π ]² = 1.19,   (9)

with Si(π) = 1.85. It exceeds 1 because Si(π) > π/2. Neither λ nor NA enters the height. They set the position alone.

Step 10. On the dark side put u = −ξ > 0. Then E = 1/2 − Si(u)/π. Because (sin u)/u < 1 for u > 0, Si(π) < π, and (8) gives −1/2 < E < 1/2. The intensity on the dark side is therefore below 1/4, and (9) is the maximum of the whole profile.

Step 11. As u increases from 0 to π, Si(u) increases from 0 to a value above π/2. It passes π/2 once in this interval, at a point u0. There E = 0, and the intensity vanishes. Numerical solution of Si(u0) = π/2 gives u0 = 1.93. The first dark fringe is at

x = −u0 λ/(2π NA).   (10)

For u0 < u ≤ π the field is negative. It reaches its lowest value at u = π, where the intensity has a side maximum

I_coh(−λ/(2 NA)) = [ Si(π)/π − 1/2 ]² = 0.00801.   (11)

PART (c): INCOHERENT PROFILE

Step 12. Let U(r′) be the fluctuating field incident at the mask point r′ = (x′, y′). By P5 its correlation is

⟨U(r′) U*(r″)⟩ = κ δ(r′ − r″),

where κ is a constant and δ is the two-dimensional delta function. The wafer field is

E(r) = ∬ h(r − r′) t(r′) U(r′) dx′ dy′,

where h is the lens response to a point:

h(x, y) = ∬ over f² + g² < fc² of exp[2πi(fx + gy)] df dg.

Form |E|², average it, and use the delta function to remove one of the two integrations over the mask:

⟨|E(r)|²⟩ = κ ∬ |h(r − r′)|² |t(r′)|² dx′ dy′.   (12)

Intensities, not fields, are now added.

Step 13. For a clear mask, t = 1 everywhere, and (12) becomes κ ∬ |h|² dx dy. By Parseval's theorem this integral equals the integral of the squared pupil function, which is the pupil area π fc². The normalisation P6 thus requires κ = 1/(π fc²).

Step 14. The edge does not depend on y′, so the integration over y′ can be done first. It produces the normalised line-spread function

L(x) = [1/(π fc²)] ∫ over all y of |h(x, y)|² dy.

For fixed g, the pupil admits |f| < w, with w(g) = √(fc² − g²). Integrating over f as in (1), with fc replaced by w, gives

h(x, y) = ∫ from −fc to fc of [ sin(2πwx)/(πx) ] exp(2πi g y) dg.

Parseval's theorem in the pair (y, g) then gives

L(x) = [1/(π fc²)] ∫ from −fc to fc of [ sin(2πwx)/(πx) ]² dg.   (13)

The full circular pupil contributes here, although the mask varies along x alone. In the coherent case only the diameter g = 0 was used.

Step 15. With t = 0 for x′ < 0 and t = 1 for x′ > 0, (12) becomes the integral of L(x − x′) over x′ > 0. Substituting u = x − x′,

I_inc(x) = ∫ from −∞ to x of L(u) du.   (14)

Step 16. L is even by (13). Its total area is 1 by the normalisation in Step 13. Half the area lies at u < 0, so

I_inc(x) = 1/2 + ∫ from 0 to x of L(u) du.   (15)

Step 17. The integral over u in (15) can be done in closed form. Write a = 2πw. Then

∫ from 0 to x of (sin² au)/u² du = a Si(2ax) − (sin² ax)/x.   (16)

To verify this, differentiate the right side. The first term gives a sin(2ax)/x. The second gives −a sin(2ax)/x + (sin² ax)/x². The sum is the integrand on the left. Both sides of (16) vanish as x → 0, so they are equal.

Step 18. Put g = fc sin θ, so w = fc cos θ and dg = fc cos θ dθ, with θ from −π/2 to π/2. In these variables ax = ξ cos θ and 1/x = 2π fc/ξ. Insert (16) into (13) and (15). The prefactors combine as

[1/(π fc²)] · (1/π²) · 2π fc · fc = 2/π².

The integrand is even in θ, which doubles the integral over 0 < θ < π/2. The result is

I_inc(x) = 1/2 + (4/π²) ∫ from 0 to π/2 of [ cos²θ Si(2ξ cos θ) − cos θ sin²(ξ cos θ)/ξ ] dθ,   (17)

with the value at ξ = 0 taken as the limit 1/2.

As a check, let ξ → ∞. Then Si → π/2 and the second term vanishes. The integral of cos²θ is π/4, so the added term is (4/π²)(π/4)(π/2) = 1/2, and I_inc → 1, as P6 requires.

PART (d): INCOHERENT EDGE VALUES AND ABSENCE OF OVERSHOOT

Step 19. Setting x = 0 in (15) gives

I_inc(0) = 1/2.

The evenness of L also gives I_inc(−x) = 1 − I_inc(x).

Step 20. As x → 0, sin(2πwx)/(πx) → 2w, and its modulus never exceeds 2w. The limit may therefore be taken inside (13):

L(0) = [1/(π fc²)] ∫ from −fc to fc of 4(fc² − g²) dg
= [4/(π fc²)] · (2fc³ − 2fc³/3)
= 16 fc/(3π).   (18)

Step 21. By (15), the slope of the intensity at the edge is L(0). Dividing by I_inc(0) = 1/2 gives

d(ln I_inc)/dx at 0 = 32 NA/(3πλ).   (19)

Step 22. The integrand in (13) is a square, so L(x) ≥ 0. It cannot integrate to zero: at x = 0 the result is (18), and at x ≠ 0 the argument 2πwx varies continuously with g, so the sine cannot vanish throughout the range. Hence L(x) > 0 everywhere. By (14), I_inc increases strictly from 0 at x → −∞ to 1 at x → ∞. At every finite x it lies strictly between 0 and 1. There is no overshoot above 1, and there are no fringes.

Step 23. The quotient of (5) and (19) is

(8 NA/λ) / [32 NA/(3πλ)] = 3π/4 = 2.36.

The coherent log slope at x = 0 is larger by this factor. Part of it comes from the lower edge intensity, 1/4 against 1/2. The ordinary slopes, 2 NA/λ and 16 NA/(3πλ), differ by the factor 3π/8 = 1.18.

PART (e): LOG SLOPE AND CONTOUR SHIFT

Step 24. Let D be the exposure dose in a large clear area. The local dose is D I(x). Follow the contour x_c on which the local dose keeps a fixed value:

ln D + ln I(x_c) = constant.

Differentiation gives

dx_c = −(dD/D) / [d(ln I)/dx at x_c].   (20)

For a contour that starts at x = 0, insert (5) or (19). A small relative dose increase ε moves it towards the chromium side by the following distances, to first order in ε:

coherent:   ε λ/(8 NA),
incoherent:   3π ε λ/(32 NA).   (21)

The two contours belong to different local doses, D/4 and D/2. Equation (21) compares contours at the geometrical edge, not contours at one common dose level.

NUMERICAL ILLUSTRATION

Given: λ = 365 nm, NA = 0.5, and a relative dose increase ε = 0.01. The chromium pad obeys P2.

The cutoff frequency is fc = NA/λ = 0.00137 per nm.

Coherent limit. Equation (5) gives a log slope of 0.0110 per nm. By (7) and (9), the overshoot lies 365 nm inside the clear region and has relative intensity 1.19. By (10), the first dark fringe lies 224 nm inside the chromium region.

Incoherent limit. Equation (19) gives a log slope of 0.00465 per nm.

The profiles (4) and (17) have these values:

x = −365 nm:   I_coh = 0.00801,   I_inc = 0.0609
x = 0:   I_coh = 1/4,   I_inc = 1/2
x = +365 nm:   I_coh = 1.19,   I_inc = 0.939
x = +730 nm:   I_coh = 0.905,   I_inc = 0.968

The coherent profile passes above 1 and then drops below it. The incoherent profile rises at each listed step and stays below 1.

By (21), the dose increase moves the contour that started at x = 0 towards the chromium side by 0.912 nm in the coherent limit and by 2.15 nm in the incoherent limit.